**Thermal height variance of a tense membrane: numerical tests and a gold-film drum**

The program tests ⟨h²⟩ = kT/(4πτ) ln[1 + τ/(κq₀²)], where h is the height, kT the thermal energy, τ the tension, κ the bending rigidity and q₀ the lower wavevector cutoff. It asserts equipartition for one mode by Boltzmann quadrature of a real-space energy, and the mode sum by inverting a real-space stiffness matrix. Quadrature confirms the closed forms for positive, zero and negative tension, with a largest relative error of 1.0e-12. A lattice sum with q₀ at 40.5 mode spacings agrees with the continuum formula to 0.155 %. For the centre of a drum of radius R, sums over Bessel modes agree with the point-force solution to 6.3e-06, and the effective cutoff is q₀ = 1.123/R when R is much larger than √(κ/τ). For a 20 nm gold film with rough typical parameters and a total tension of 2 N/m, surface stress included, the output gives an rms central height of about 36 pm. Among the neglected effects it sizes, the largest is heating by 10 K, which raises the variance by 19 % if the gold is taken as elastically isotropic, mostly through lost tension.

## Numerical check

```python
"""
Thermal height variance of a harmonic membrane under tension.
Result under test:
    <h^2> = kT/(4 pi tau) * ln(1 + tau/(kappa q0^2))
for the energy (1/2) * integral of [kappa (lap h)^2 + tau |grad h|^2].
h: height, kappa: bending rigidity, tau: tension (force per length),
q0: lower wavevector cutoff, kT: thermal energy,
ell = sqrt(kappa/tau): length where bending and tension balance.
For the centre of a drum of radius R the claim is q0 = 2 exp(-gamma)/R,
with gamma Euler's constant, when R is much larger than ell.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import j0, j1, iv, kv


def height_variance(kT, kappa, tau, q_low, q_high=np.inf):
    """Closed form; a finite q_high removes the modes above it."""
    full = np.log1p(tau / (kappa * q_low**2))
    removed = np.log1p(tau / (kappa * q_high**2)) if np.isfinite(q_high) else 0.0
    return kT * (full - removed) / (4 * np.pi * tau)


def slope_variance(kT, kappa, tau, q_low, q_high):
    ratio = (kappa * q_high**2 + tau) / (kappa * q_low**2 + tau)
    return kT * np.log(ratio) / (4 * np.pi * kappa)


def integrate_modes(kT, kappa, tau, q_low, q_high, power):
    """Integral of d^2q/(2 pi)^2 q^power kT/(kappa q^4 + tau q^2), q = exp(u)."""
    def integrand(u):
        q = np.exp(u)
        return q**2 / (2 * np.pi) * q**power * kT / (kappa * q**4 + tau * q**2)
    return quad(integrand, np.log(q_low), np.log(q_high),
                limit=300, epsabs=0, epsrel=1e-10)[0]


# Model numbers for the tests, in arbitrary consistent units
kT_m, kappa_m, tau_m, side = 0.7, 1.3, 2.1, 3.0

# --- Equipartition for one complex mode, from the real-space energy ---
points = 240
step = side / points
x = np.arange(points) * step
X, Y = np.meshgrid(x, x, indexing="ij")
qx, qy = 2 * np.pi / side, 4 * np.pi / side


def real_space_energy(a, b):
    """Energy of h = 2 Re[(a + i b) exp(i q.r)] by finite differences."""
    h = 2 * (a * np.cos(qx * X + qy * Y) - b * np.sin(qx * X + qy * Y))
    hx = (np.roll(h, -1, 0) - np.roll(h, 1, 0)) / (2 * step)
    hy = (np.roll(h, -1, 1) - np.roll(h, 1, 1)) / (2 * step)
    lap = (np.roll(h, -1, 0) + np.roll(h, 1, 0) + np.roll(h, -1, 1)
           + np.roll(h, 1, 1) - 4 * h) / step**2
    return 0.5 * step**2 * np.sum(kappa_m * lap**2 + tau_m * (hx**2 + hy**2))


e_a, e_b = real_space_energy(1, 0), real_space_energy(0, 1)
e_ab = real_space_energy(1, 1) - e_a - e_b
amp = np.linspace(-7, 7, 401) * np.sqrt(kT_m / (2 * e_a))
a_grid, b_grid = np.meshgrid(amp, amp, indexing="ij")
weight = np.exp(-(e_a * a_grid**2 + e_b * b_grid**2
                  + e_ab * a_grid * b_grid) / kT_m)
mode_numeric = np.sum(weight * (a_grid**2 + b_grid**2)) / np.sum(weight)
q_sq = qx**2 + qy**2
mode_formula = kT_m / (side**2 * (kappa_m * q_sq**2 + tau_m * q_sq))
mode_error = abs(mode_numeric / mode_formula - 1)
assert mode_error < 3e-3  # second-order finite-difference error

# --- Mode sum against the inverse of a real-space stiffness matrix ---
n_pts = 15
index = np.arange(n_pts)
gap = index[:, None] - index[None, :]
safe_gap = np.where(gap == 0, 1, gap)
D = np.where(gap == 0, 0.0, (np.pi / side) * (-1.0)**np.abs(gap)
             / np.sin(np.pi * safe_gap / n_pts))
unit = np.eye(n_pts)
Dx, Dy = np.kron(D, unit), np.kron(unit, D)
lap_matrix = Dx @ Dx + Dy @ Dy
stiffness = (side / n_pts)**2 * (kappa_m * lap_matrix.T @ lap_matrix
                                 + tau_m * (Dx.T @ Dx + Dy.T @ Dy))
stiffness = 0.5 * (stiffness + stiffness.T)
variance_matrix = kT_m * np.linalg.pinv(stiffness, rcond=1e-9, hermitian=True)[0, 0]
half = n_pts // 2
variance_sum = 0.0
for nx in range(-half, half + 1):
    for ny in range(-half, half + 1):
        if nx or ny:
            k2 = (2 * np.pi / side)**2 * (nx**2 + ny**2)
            variance_sum += kT_m / (side**2 * (kappa_m * k2**2 + tau_m * k2))
sum_error = abs(variance_matrix / variance_sum - 1)
assert sum_error < 1e-7

# --- Wavevector integrals: stretched, compressed and tension-free ---
q_m = 0.05
integral_error = 0.0
for tau_case in (tau_m, 0.01 * tau_m, -0.5 * kappa_m * q_m**2):
    numeric = integrate_modes(kT_m, kappa_m, tau_case, q_m, 1e7 * q_m, 0)
    closed = height_variance(kT_m, kappa_m, tau_case, q_m)
    integral_error = max(integral_error, abs(numeric / closed - 1))
numeric = integrate_modes(kT_m, kappa_m, tau_m, q_m, 3.0, 0)
closed = height_variance(kT_m, kappa_m, tau_m, q_m, 3.0)
integral_error = max(integral_error, abs(numeric / closed - 1))
numeric = integrate_modes(kT_m, kappa_m, tau_m, q_m, 30.0, 2)
closed = slope_variance(kT_m, kappa_m, tau_m, q_m, 30.0)
integral_error = max(integral_error, abs(numeric / closed - 1))
numeric = integrate_modes(kT_m, kappa_m, 0.0, q_m, 1e7 * q_m, 0)
closed = kT_m / (4 * np.pi * kappa_m * q_m**2)
integral_error = max(integral_error, abs(numeric / closed - 1))
assert integral_error < 1e-7

# --- Periodic square: discrete sum against the continuum formula ---
n_max = 800
axis = np.arange(-n_max, n_max + 1, dtype=float)
n_sq = axis[:, None]**2 + axis[None, :]**2


def lattice_variance(m, n_low):
    """<h^2> tau/kT for modes n_low <= |n|, with m = side/(2 pi ell)."""
    chosen = n_sq[(n_sq >= n_low**2) & (n_sq <= n_max**2)]
    inner = np.sum(1 / (4 * np.pi**2 * chosen * (1 + chosen / m**2)))
    return inner + np.log1p((m / n_max)**2) / (4 * np.pi)


continuum = np.log1p(4.0) / (4 * np.pi)  # m is twice the cutoff index
coarse_error = lattice_variance(9.0, 4.5) / continuum - 1
fine_error = lattice_variance(81.0, 40.5) / continuum - 1
assert abs(fine_error) < 0.01

square_constants = []
for m in (20.0, 50.0):
    total = lattice_variance(m, 0.5)
    square_constants.append(m / np.sqrt(np.expm1(4 * np.pi * total)))
assert abs(square_constants[0] - square_constants[1]) < 5e-3

# --- Drum centre: Bessel-mode sums against the point-force solution ---
guess = (np.arange(1, 20001) - 0.25) * np.pi
zeros = guess + 1 / (8 * guess)
for _ in range(4):
    zeros = zeros + j0(zeros) / j1(zeros)


def drum_by_modes(rho):
    """Centre variance tau/kT for hinged and clamped edge, rho = R/ell."""
    w = 1 / (np.pi * j1(zeros)**2 * zeros**2 * (1 + zeros**2 / rho**2))
    edge_slope = -zeros * j1(zeros)
    hinged = np.sum(w)
    # clamping = Gaussian field conditioned on zero slope at the edge
    clamped = hinged - np.sum(w * edge_slope)**2 / np.sum(w * edge_slope**2)
    return hinged, clamped, w[0]


def drum_by_point_force(rho):
    """Centre deflection under a unit central force, times tau."""
    base = np.log(rho / 2) + np.euler_gamma
    hinged = base + kv(0, rho) / iv(0, rho)
    coeff = (1 / rho - kv(1, rho)) / iv(1, rho)
    clamped = base + coeff * (1 - iv(0, rho)) + kv(0, rho)
    return hinged / (2 * np.pi), clamped / (2 * np.pi)


# --- Worked example: gold-film drum, rough typical values, SI inside ---
thickness, radius, stress = 20e-9, 10e-6, 100e6
young, poisson, density = 80e9, 0.42, 19300.0
expansion_gap, temperature, heating = 11e-6, 300.0, 10.0
kT = const.k * temperature
tau = stress * thickness
kappa = young * thickness**3 / (12 * (1 - poisson**2))

# plate moduli from inverting the plane-stress compliance matrix
hooke = np.linalg.inv(np.array([[1, -poisson], [-poisson, 1]]) / young)
z_over_t_sq = quad(lambda s: s**2, -0.5, 0.5)[0]
assert abs(hooke[0, 0] * z_over_t_sq * thickness**3 / kappa - 1) < 1e-10
biaxial = young / (1 - poisson)
assert abs((hooke[0, 0] + hooke[0, 1]) / biaxial - 1) < 1e-10

ell = np.sqrt(kappa / tau)
rho = radius / ell
drum_error = 0.0
for r in (8.0, rho):
    modes, force = drum_by_modes(r), drum_by_point_force(r)
    drum_error = max(drum_error, abs(modes[0] / force[0] - 1),
                     abs(modes[1] / force[1] - 1))
assert drum_error < 1e-4  # mode sums are truncated

q0 = 2 * np.exp(-np.euler_gamma) / radius
variance = height_variance(kT, kappa, tau, q0)
clamped_variance = kT / tau * drum_by_point_force(rho)[1]
edge_shift = (clamped_variance - variance) * 2 * np.pi * tau / kT
assert abs(edge_shift * rho + 1) < 0.05  # leading shift is -ell/R
log_term = np.log1p(tau / (kappa * q0**2))
long_wave_share = height_variance(kT, kappa, tau, q0, 1 / ell) / variance
hinged_total, _, lowest_mode = drum_by_modes(rho)
k1 = zeros[0] / radius
areal_mass = density * thickness
frequency = np.sqrt((kappa * k1**4 + tau * k1**2) / areal_mass) / (2 * np.pi)

# --- Sizes of neglected effects ---
q_top = np.pi / thickness
cutoff_change = height_variance(kT, kappa, tau, q0, q_top) / variance - 1
slope_sq = slope_variance(kT, kappa, tau, q0, q_top)
stretch_tension = biaxial * thickness * slope_sq / 4
coupling = kT * young * thickness / (kappa * tau)
omega_top = np.sqrt((kappa * q_top**4 + tau * q_top**2) / areal_mass)
quantum_ratio = const.hbar * omega_top / kT
stiffer = height_variance(kT, 1.5 * kappa, tau, q0) / variance - 1
softer = height_variance(kT, kappa / 1.5, tau, q0) / variance - 1
stress_loss = biaxial * expansion_gap * heating
tau_hot = (stress - stress_loss) * thickness
hot = height_variance(const.k * (temperature + heating), kappa, tau_hot, q0)

print("TESTS")
print(f"one-mode equipartition, relative error: {mode_error:.1e}")
print(f"mode sum vs inverse stiffness matrix, relative error: {sum_error:.1e}")
print(f"wavevector integrals, largest relative error: {integral_error:.1e}")
print(f"sum vs integral, q0 = 4.5 mode spacings: {100*coarse_error:+.2f} %")
print(f"sum vs integral, q0 = 40.5 mode spacings: {100*fine_error:+.3f} %")
print(f"periodic square, q0 L/(2 pi), L/(2 pi ell)=20: {square_constants[0]:.4f}")
print(f"periodic square, q0 L/(2 pi), L/(2 pi ell)=50: {square_constants[1]:.4f}")
print(f"drum modes vs point force, largest relative error: {drum_error:.1e}")
print(f"drum constant q0 R = 2 exp(-gamma): {q0*radius:.4f}")
print("EXAMPLE INPUTS (rough values for a gold film on silicon)")
print(f"thickness: {thickness*1e9:.0f} nm")
print(f"radius: {radius*1e6:.0f} um")
print(f"film stress: {stress/1e6:.0f} MPa")
print(f"Young modulus: {young/1e9:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"density: {density:.0f} kg/m3")
print(f"thermal expansion, film minus frame: {expansion_gap*1e6:.0f} ppm/K")
print(f"temperature: {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"thermal energy kT: {kT/const.e*1e3:.2f} meV")
print(f"tension tau: {tau:.2f} N/m")
print(f"bending rigidity kappa: {kappa/const.e/1e3:.1f} keV")
print(f"crossover length ell: {ell*1e9:.1f} nm")
print(f"ratio R/ell: {rho:.2f}")
print(f"lower cutoff q0: {q0*1e-6:.4f} 1/um")
print(f"tau/(kappa q0^2): {tau/(kappa*q0**2):.1f}")
print(f"logarithm: {log_term:.4f}")
print(f"prefactor kT/(4 pi tau): {kT/(4*np.pi*tau)*1e24:.2f} pm2")
print(f"height variance, log formula: {variance*1e24:.1f} pm2")
print(f"rms height, log formula: {np.sqrt(variance)*1e12:.2f} pm")
print(f"rms height, clamped drum solution: {np.sqrt(clamped_variance)*1e12:.2f} pm")
print(f"variance share of q < 1/ell: {100*long_wave_share:.1f} %")
print(f"share of lowest mode, hinged drum: {100*lowest_mode/hinged_total:.1f} %")
print(f"lowest frequency, hinged drum: {frequency/1e6:.2f} MHz")
print("NEGLECTED EFFECTS (isotropic thin-plate estimates)")
print(f"clamped edge, change of variance: {100*(clamped_variance/variance-1):+.2f} %")
print(f"cutoff at pi/thickness, change of variance: {100*cutoff_change:+.3f} %")
print(f"rms slope up to that cutoff: {np.sqrt(slope_sq):.2e} rad")
print(f"tension added by thermal stretching / tau: {stretch_tension/tau:.1e}")
print(f"nonlinear coupling kT E t/(kappa tau): {coupling:.1e}")
print(f"hbar omega/kT at q = pi/thickness: {quantum_ratio:.1e}")
print(f"kappa times 1.5, change of variance: {100*stiffer:+.1f} %")
print(f"kappa divided by 1.5, change of variance: {100*softer:+.1f} %")
print(f"stress lost on heating by {heating:.0f} K: {stress_loss/1e6:.1f} MPa")
print(f"that heating, change of variance: {100*(hot/variance-1):+.1f} %")
print("finished without a failed check")
```

It prints:

```
TESTS
one-mode equipartition, relative error: 4.2e-04
mode sum vs inverse stiffness matrix, relative error: 4.3e-13
wavevector integrals, largest relative error: 1.0e-12
sum vs integral, q0 = 4.5 mode spacings: -4.23 %
sum vs integral, q0 = 40.5 mode spacings: -0.155 %
periodic square, q0 L/(2 pi), L/(2 pi ell)=20: 0.6628
periodic square, q0 L/(2 pi), L/(2 pi ell)=50: 0.6627
drum modes vs point force, largest relative error: 6.3e-06
drum constant q0 R = 2 exp(-gamma): 1.1229
EXAMPLE INPUTS (rough values for a gold film on silicon)
thickness: 20 nm
radius: 10 um
film stress: 100 MPa
Young modulus: 80 GPa
Poisson ratio: 0.42
density: 19300 kg/m3
thermal expansion, film minus frame: 11 ppm/K
temperature: 300 K
EXAMPLE RESULTS
thermal energy kT: 25.85 meV
tension tau: 2.00 N/m
bending rigidity kappa: 404.2 keV
crossover length ell: 179.9 nm
ratio R/ell: 55.57
lower cutoff q0: 0.1123 1/um
tau/(kappa q0^2): 2449.3
logarithm: 7.8040
prefactor kT/(4 pi tau): 164.80 pm2
height variance, log formula: 1286.1 pm2
rms height, log formula: 35.86 pm
rms height, clamped drum solution: 35.78 pm
variance share of q < 1/ell: 91.1 %
share of lowest mode, hinged drum: 32.8 %
lowest frequency, hinged drum: 2.76 MHz
NEGLECTED EFFECTS (isotropic thin-plate estimates)
clamped edge, change of variance: -0.47 %
cutoff at pi/thickness, change of variance: -0.016 %
rms slope up to that cutoff: 1.84e-04 rad
tension added by thermal stretching / tau: 1.2e-05
nonlinear coupling kT E t/(kappa tau): 5.1e-05
hbar omega/kT at q = pi/thickness: 8.1e-03
kappa times 1.5, change of variance: -5.2 %
kappa divided by 1.5, change of variance: +5.2 %
stress lost on heating by 10 K: 15.2 MPa
that heating, change of variance: +19.2 %
finished without a failed check
```
